**Hot-spot radius from the stored energy of a hafnia capacitor**

The program evaluates $r_0=\sqrt{W/(\pi d c\Delta T)}$, where $W$ is the stored energy, $d$ the film thickness, $c$ the classical heat capacity per volume and $\Delta T$ the temperature rise. For 21 pJ, 10 nm and 2700 K it prints 0.264 µm, or 0.225 µm when an estimated latent heat is included. It integrates a discharge through a resistance that falls with temperature and asserts that the final heat agrees with both radii. Quadrature tests the Einstein enthalpy, the energy released by the ferroelectric branch, the hysteresis loss and the electrode resistance. A numerical search tests the largest hot radius of a Gaussian profile. A distributed network tests the share of energy that reaches the spot, and a finite-difference solution tests the peak mean temperature with cold film faces. With the film faces held at the start temperature, the electrode resistance kept at its value for $r_0$, and no latent heat, the mean rise over the thickness reaches 2700 K only within about 0.10 µm. Imperfect thermal contact at the faces would give a larger radius.

## Check in Python

```python
# Result under test: stored energy W heats a cylinder of film thickness d by
# dT without loss or melting when its radius is r = sqrt(W/(pi d c dT)).
# c is the heat capacity per volume, 9 R density / molar mass for HfO2.
# Further tests size latent heat, uneven heating, electrode resistance,
# heat loss to the electrodes, and the energy a ferroelectric can release.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
gas = const.R

# Given quantities and rough or round example parameters
energy = 21e-12
thickness = 10e-9
rise = 2700.0
start_temp = 300.0
melt_temp = start_temp + rise
density = 10e3                 # rough film density
molar_mass = 210.5e-3          # HfO2
permittivity = 30.0            # rough relative permittivity
cap_area = 100e-12
spot_res = 50.0
source_res = 50.0
sheet_res = 20.0               # each electrode, per square
conductivity = 1.0             # rough thermal conductivity
phonon_temp = 500.0            # rough Einstein temperature
sat_pol = 0.20                 # 20 uC/cm2
coercive = 1e8                 # 1 MV/cm
switch_width = 0.7e8           # width of the tanh branch

# Capacitor and adiabatic radius
capacitance = const.epsilon_0 * permittivity * cap_area / thickness
voltage = np.sqrt(2 * energy / capacitance)
field = voltage / thickness
cap_radius = np.sqrt(cap_area / pi)
heat_cap = 9 * gas * density / molar_mass
radius = np.sqrt(energy / (pi * thickness * heat_cap * rise))
latent = 3 * gas * melt_temp * density / molar_mass
latent_ratio = latent / (heat_cap * rise)
radius_melt = radius / np.sqrt(1 + latent_ratio)


def final_enthalpy(spot_radius):
    """Discharge through a resistance that falls as the spot warms.
    Returns the final enthalpy density divided by heat_cap*rise."""
    volume = pi * spot_radius**2 * thickness
    gain = capacitance * voltage**2 / (volume * heat_cap * rise)

    def rates(_, state):
        volt, enthalpy = state
        conductance = 1 + min(enthalpy, 1.0) * rise / 1000.0
        return [-volt * conductance, gain * volt**2 * conductance]

    run = solve_ivp(rates, (0, 30), [1.0, 0.0], rtol=1e-9, atol=1e-11)
    return run.y[1, -1]


assert abs(final_enthalpy(radius) - 1) < 1e-5
melted_fraction = (final_enthalpy(radius_melt) - 1) / latent_ratio
assert abs(melted_fraction - 1) < 1e-4
assert round(radius * 1e6, 1) == 0.3

# Scaling with stored energy density, which is found from the field
energy_density = quad(lambda x: const.epsilon_0 * permittivity
                      * field**2 * x, 0, 1)[0]
radius_ratio = np.sqrt(energy_density / (heat_cap * rise))
assert abs(radius_ratio - radius / cap_radius) < 1e-10


# Einstein heat capacity: quadrature against the enthalpy formula
def einstein_cap(temp):
    x = phonon_temp / temp
    return 9 * gas * x**2 * np.exp(x) / np.expm1(x)**2


def einstein_energy(temp):
    return 9 * gas * phonon_temp / np.expm1(phonon_temp / temp)


enthalpy_quad = quad(einstein_cap, start_temp, melt_temp)[0]
enthalpy_formula = einstein_energy(melt_temp) - einstein_energy(start_temp)
assert abs(enthalpy_quad / enthalpy_formula - 1) < 1e-8
phonon_factor = enthalpy_quad / (9 * gas * rise)
assert 0.95 < phonon_factor < 1
radius_phonon = radius / np.sqrt(phonon_factor)

# Ferroelectric branch: released energy and loop loss
# The field is measured in units of switch_width in both integrals.
ec = coercive / switch_width
emax = field / switch_width
release_quad = sat_pol * switch_width * quad(
    lambda x: x / np.cosh(x + ec)**2, 0, emax)[0]
release_formula = sat_pol * switch_width * np.log1p(np.exp(-2 * ec))
assert abs(release_quad / release_formula - 1) < 1e-3
loop_quad = sat_pol * switch_width * quad(
    lambda x: np.tanh(x + ec) - np.tanh(x - ec), -emax, emax)[0]
loop_formula = 4 * sat_pol * coercive
assert abs(loop_quad / loop_formula - 1) < 2e-3
loop_heating = loop_quad / heat_cap


# Gaussian profiles holding the same heat: largest disc above the target
def gaussian_rise(r, width):
    peak = energy / (heat_cap * thickness * pi * width**2)
    return peak * np.exp(-(r / width)**2)


def hot_radius(width):
    if gaussian_rise(0, width) <= rise:
        return 0.0
    return brentq(lambda r: gaussian_rise(r, width) - rise, 0, 2 * radius)


test_width = 0.5 * radius
gaussian_heat = radius**2 * quad(
    lambda x: 2 * pi * x * thickness * heat_cap
    * gaussian_rise(x * radius, test_width), 0, 5)[0]
assert abs(gaussian_heat / energy - 1) < 1e-7
best = minimize_scalar(lambda x: -hot_radius(x * radius) / radius,
                       bounds=(0.2, 0.95), method="bounded")
radius_gauss = radius / np.sqrt(np.e)
assert abs(-best.fun * radius / radius_gauss - 1) < 1e-5

# Electrode resistance outside the spot for uniform discharge, and the
# energy share. Dissipation in the electrodes over the spot is left out.
electrode_res = sheet_res / (2 * pi) * (np.log(cap_radius / radius) - 0.75)
spread_quad = sheet_res / (2 * pi) * quad(
    lambda x: (1 - x**2)**2 / x, radius / cap_radius, 1)[0]
assert abs(spread_quad / electrode_res - 1) < 5e-3
total_res = spot_res + 2 * electrode_res
share = spot_res / total_res

# Distributed network: the plates discharge through the spot at node 0
nodes = np.geomspace(radius, cap_radius, 120)
edges = np.concatenate(([0], np.sqrt(nodes[1:] * nodes[:-1]), [cap_radius]))
node_cap = capacitance * np.diff(edges**2) / cap_radius**2
link = 2 * pi / (2 * sheet_res * np.log(nodes[1:] / nodes[:-1]))
laplace = np.diag(np.append(link, 0) + np.append(0, link))
laplace -= np.diag(link, 1) + np.diag(link, -1)
laplace[0, 0] += 1 / spot_res
root_cap = np.sqrt(node_cap)
decay, modes = np.linalg.eigh(laplace / np.outer(root_cap, root_cap))
amplitude = modes[0] / root_cap[0] * (modes.T @ (root_cap * voltage))
spot_energy = np.sum(np.outer(amplitude, amplitude)
                     / np.add.outer(decay, decay)) / spot_res
share_network = spot_energy / energy
assert abs(share_network - share) < 0.01

# Heat loss through cold film faces during an exponential power pulse
# Fourier's law is assumed, which is unreliable for subpicosecond pulses.
diffusivity = conductivity / heat_cap
odd = np.arange(1, 2002, 2)
mode_rate = odd**2 * pi**2 * diffusivity / thickness**2
mode_weight = 8 / (odd**2 * pi**2)


def mean_fraction(time, tau):
    top = np.exp(-time / tau) - np.exp(-mode_rate * time)
    return np.sum(mode_weight * top / (mode_rate * tau - 1))


def peak_fraction(tau):
    found = minimize_scalar(lambda s: -mean_fraction(np.exp(s), tau),
                            bounds=(np.log(0.01 * tau), np.log(50 * tau)),
                            method="bounded", options={"xatol": 1e-7})
    return -found.fun


pulse_tau = total_res * capacitance / 2
kept = peak_fraction(pulse_tau)

# Independent finite-difference solution of the same heat flow
cells = 100
step = 5 * pulse_tau / 3000
second = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
          + np.diag(np.ones(cells - 2), -1))
second *= diffusivity * (cells / thickness)**2
unit = np.eye(cells - 1)
inverse = np.linalg.inv(unit - step / 2 * second)
advance = inverse @ (unit + step / 2 * second)
source = inverse @ np.ones(cells - 1) * step / pulse_tau
profile = np.zeros(cells - 1)
kept_grid = 0.0
for k in range(3000):
    power = np.exp(-(k + 0.5) * step / pulse_tau)
    profile = advance @ profile + source * power
    kept_grid = max(kept_grid, profile.sum() / cells)
assert abs(kept_grid / kept - 1) < 5e-3

radius_loss = radius * np.sqrt(kept)
radius_both = radius * np.sqrt(kept * share)
tau_adiabatic = np.exp(brentq(lambda s: peak_fraction(np.exp(s)) - 0.9,
                              np.log(1e-14), np.log(1e-10)))
lateral_length = np.sqrt(diffusivity * pulse_tau)
assert lateral_length < 0.1 * radius_both

# Radiation from both faces and a driver that stays connected
radiated = (2 * pi * radius**2 * const.sigma * melt_temp**4 * pulse_tau)
driver_power = voltage**2 * spot_res / (spot_res + source_res)**2
driver_time = energy / driver_power


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("Stored energy", energy * 1e12, "pJ")
show("Film thickness", thickness * 1e9, "nm")
show("Temperature rise", rise, "K")
show("Start temperature", start_temp, "K")
show("Final temperature", melt_temp, "K")
show("Rough film density", density / 1e3, "g/cm3")
show("Molar mass", molar_mass * 1e3, "g/mol")
show("Relative permittivity", permittivity, "")
show("Capacitor area", cap_area * 1e12, "um2")
show("Capacitance", capacitance * 1e12, "pF")
show("Capacitor voltage", voltage, "V", 3)
show("Film field", field / 1e8, "MV/cm", 3)
show("Capacitor radius", cap_radius * 1e6, "um", 3)
show("Molar heat capacity 9R", 9 * gas, "J/(mol K)", 3)
show("Heat capacity per volume", heat_cap / 1e6, "J/(cm3 K)", 3)
show("Stored energy density", energy_density / 1e6, "J/cm3", 3)
show("Heat needed per volume", heat_cap * rise / 1e6, "J/cm3", 3)
show("ADIABATIC RADIUS", radius * 1e6, "um", 3)
show("Adiabatic radius", radius * 1e9, "nm", 3)
show("Radius / capacitor radius", radius_ratio, "", 3)
show("Einstein temperature", phonon_temp, "K")
show("Einstein / classical enthalpy", phonon_factor, "", 3)
show("Radius with Einstein enthalpy", radius_phonon * 1e6, "um", 3)
show("Estimated latent heat", 3 * gas * melt_temp / 1e3, "kJ/mol", 2)
show("Latent / sensible heat", latent_ratio, "", 3)
show("Radius with full melting", radius_melt * 1e6, "um", 3)
show("Largest Gaussian hot radius", radius_gauss * 1e6, "um", 3)
show("Saturation polarization", sat_pol * 100, "uC/cm2")
show("Coercive field", coercive / 1e8, "MV/cm")
show("Branch width", switch_width / 1e8, "MV/cm")
show("Extra ferroelectric release", release_quad / 1e6, "J/cm3", 2)
show("Extra release / linear energy", release_quad / energy_density, "", 2)
show("Loop loss per cycle", loop_quad / 1e6, "J/cm3", 3)
show("Classical adiabatic loop heating", loop_heating, "K", 2)
show("Spot resistance", spot_res, "ohm")
show("Electrode sheet resistance", sheet_res, "ohm per square")
show("Resistance of each electrode outside spot", electrode_res, "ohm", 3)
show("Spot energy share, formula", share, "", 3)
show("Spot energy share, network", share_network, "", 3)
show("Thermal conductivity", conductivity, "W/(m K)")
show("Power decay time", pulse_tau * 1e12, "ps", 3)
show("Slowest thermal decay time", 1e12 / mode_rate[0], "ps", 3)
show("Peak mean heat fraction", kept, "", 3)
show("Same fraction on grid", kept_grid, "", 3)
show("Radius with cold faces", radius_loss * 1e6, "um", 2)
show("Radius, cold faces and electrodes", radius_both * 1e6, "um", 2)
show("Decay time for 90% peak", tau_adiabatic * 1e12, "ps", 2)
show("Total resistance for that time", 2 * tau_adiabatic / capacitance,
     "ohm", 2)
show("Lateral diffusion length", lateral_length * 1e9, "nm", 2)
show("Radiated / stored energy", radiated / energy, "", 2)
show("Driver source resistance", source_res, "ohm")
show("Driver power into spot", driver_power * 1e3, "mW", 3)
show("Driver time for equal energy", driver_time * 1e12, "ps", 3)
print("no test failed")
```

It prints:

```
Stored energy: 21 pJ
Film thickness: 10 nm
Temperature rise: 2700 K
Start temperature: 300 K
Final temperature: 3000 K
Rough film density: 10 g/cm3
Molar mass: 210.5 g/mol
Relative permittivity: 30
Capacitor area: 100 um2
Capacitance: 2.656 pF
Capacitor voltage: 3.98 V
Film field: 3.98 MV/cm
Capacitor radius: 5.64 um
Molar heat capacity 9R: 74.8 J/(mol K)
Heat capacity per volume: 3.55 J/(cm3 K)
Stored energy density: 21 J/cm3
Heat needed per volume: 9.6e+03 J/cm3
ADIABATIC RADIUS: 0.264 um
Adiabatic radius: 264 nm
Radius / capacitor radius: 0.0468
Einstein temperature: 500 K
Einstein / classical enthalpy: 0.978
Radius with Einstein enthalpy: 0.267 um
Estimated latent heat: 75 kJ/mol
Latent / sensible heat: 0.37
Radius with full melting: 0.225 um
Largest Gaussian hot radius: 0.16 um
Saturation polarization: 20 uC/cm2
Coercive field: 1 MV/cm
Branch width: 0.7 MV/cm
Extra ferroelectric release: 0.78 J/cm3
Extra release / linear energy: 0.037
Loop loss per cycle: 80 J/cm3
Classical adiabatic loop heating: 23 K
Spot resistance: 50 ohm
Electrode sheet resistance: 20 ohm per square
Resistance of each electrode outside spot: 7.36 ohm
Spot energy share, formula: 0.773
Spot energy share, network: 0.774
Thermal conductivity: 1 W/(m K)
Power decay time: 86 ps
Slowest thermal decay time: 36 ps
Peak mean heat fraction: 0.184
Same fraction on grid: 0.184
Radius with cold faces: 0.11 um
Radius, cold faces and electrodes: 0.1 um
Decay time for 90% peak: 0.16 ps
Total resistance for that time: 0.12 ohm
Lateral diffusion length: 4.9 nm
Radiated / stored energy: 8.2e-06
Driver source resistance: 50 ohm
Driver power into spot: 79.1 mW
Driver time for equal energy: 266 ps
no test failed
```
